# The Child–Langmuir Law for a Plane Collisionless Ion Sheath: a program that tests the result

```python
"""
Space-charge-limited ion current through a plane collisionless sheath:
    J = (4/9) eps0 sqrt(2 e / M) V**1.5 / s**2
J: ion current density, M: ion mass, V: voltage across the sheath,
s: sheath width, U(x): potential drop from the sheath edge (x = 0).
Conditions: singly charged ions enter with negligible speed and negligible
field, and there are no electrons in the sheath.
The law is tested by marching Poisson's equation numerically and shooting
for J. Corrections are then sized for nitrogen plasma immersion implantation.
SI units inside; engineering units in the printed lines.
"""
import math
import numpy as np
from numpy.polynomial import polynomial as poly
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import beta as beta_function

e, eps0, m_e = const.e, const.epsilon_0, const.m_e
k_B, amu = const.k, const.atomic_mass


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def child_current(V, s, M):
    return 4 / 9 * eps0 * math.sqrt(2 * e / M) * V**1.5 / s**2


def march(J, s, ions, entry_eV, edge_field=0.0, dense=False):
    """Integrate Poisson's equation from the edge; state = (U, U', time).
    ions = list of (share of current, mass); time is that of the first ion."""
    def rhs(x, y):
        energy = e * (entry_eV + max(y[0], 0.0))
        speeds = [math.sqrt(2 * energy / mass) for _, mass in ions]
        charge = J * sum(f / v for (f, _), v in zip(ions, speeds))
        return [y[1], charge / eps0, 1 / speeds[0]]
    return solve_ivp(rhs, (0, s), [0.0, edge_field, 0.0], method="DOP853",
                     rtol=1e-9, atol=[1e-10, 1e-3, 1e-16],
                     first_step=1e-8 * s, dense_output=dense)


def shoot(V, s, ions, entry_eV, edge_field=0.0):
    """Current density for which the marched potential drop at s equals V."""
    def miss(log_J):
        end = march(math.exp(log_J), s, ions, entry_eV, edge_field)
        return math.log(end.y[0, -1] / V)
    return math.exp(brentq(miss, math.log(0.5), math.log(500.0), xtol=1e-10))


# ---------------- inputs of the example (rough typical values) -------------
V = 1.0e4                 # V
Te = 3.0                  # eV
n0 = 5.0e16               # m^-3
pulse = 50e-6             # s
pressure_mTorr = 0.5
gas_T = 300.0             # K
sigma_cx = 3e-19          # m^2, charge exchange of N2+ in N2, rough
gamma_se = 2.0            # secondary electrons per ion, rough
share_atomic = 0.2        # share of the current carried by N+, rough
plate_radius = 0.15       # m
M = 2 * 14.007 * amu - m_e
M_atomic = 14.007 * amu - m_e

# ---------------- plasma supply and sheath width ---------------------------
n_edge = n0 * math.exp(-0.5)
u_bohm = math.sqrt(e * Te / M)
J = e * n_edge * u_bohm
debye = math.sqrt(eps0 * Te / (e * n_edge))
s = math.sqrt(2) / 3 * debye * (2 * V / Te)**0.75
v0 = math.sqrt(2 * e * V / M)

# ---------------- the law against the marched equation ---------------------
cold = 1e-4               # eV; shifts J by about 3 parts in 10^4
one = [(1.0, M)]
J_cold = shoot(V, s, one, cold)
assert close(J_cold, J, 1e-3)
assert close(J_cold, child_current(V, s, M), 1e-3)
power_V = math.log2(shoot(2 * V, s, one, cold) / J_cold)
power_s = math.log2(shoot(V, 2 * s, one, cold) / J_cold)
power_M = math.log2(shoot(V, s, [(1.0, 2 * M)], cold) / J_cold)
assert abs(power_V - 1.5) < 1e-3
assert abs(power_s + 2.0) < 1e-3
assert abs(power_M + 0.5) < 1e-3
coefficient = J_cold * s**2 / (eps0 * math.sqrt(2 * e / M) * V**1.5)

run = march(J_cold, s, one, cold, dense=True)
half_drop = run.sol(s / 2)[0]
wall_field = 4 * V / (3 * s)
transit = 3 * s / v0
assert close(half_drop, V * 0.5**(4 / 3), 1e-3)
assert close(run.y[1, -1], wall_field, 1e-3)
assert close(run.y[2, -1], transit, 1e-3)

# a field at the edge lowers the current at fixed V and s
field_ratio = shoot(V, s, one, cold, edge_field=0.2 * V / s) / J_cold
assert field_ratio < 0.99

# ---------------- finite entry speed ---------------------------------------
u0 = u_bohm
v_wall = math.sqrt(v0**2 + u0**2)
J_entry = (2 * eps0 * M / (9 * e * s**2)
           * (v_wall - u0) * (v_wall + 2 * u0)**2)
assert close(shoot(V, s, one, Te / 2), J_entry, 1e-6)
entry_change = J_entry / child_current(V, s, M) - 1
assert close(entry_change, 3 * u0 / v0, 0.05)

# ---------------- two ion species ------------------------------------------
mix_factor = 1 / (1 - share_atomic + share_atomic * math.sqrt(M_atomic / M))
mixture = [(1 - share_atomic, M), (share_atomic, M_atomic)]
assert close(shoot(V, s, mixture, cold) / J_cold, mix_factor, 1e-5)

# ---------------- Boltzmann electrons and Bohm entry -----------------------
chi_wall = V / Te


def slope(chi):
    return math.sqrt(2 * (math.sqrt(1 + 2 * chi) + math.exp(-chi) - 2))


# substitution chi = z**4 keeps the integrand smooth over the long range
width_full = quad(lambda z: 4 * z**3 / slope(z**4), 1, chi_wall**0.25,
                  epsabs=1e-10, epsrel=1e-10, limit=200)[0]
check = solve_ivp(lambda x, y: [y[1], 1 / math.sqrt(1 + 2 * y[0])
                                - math.exp(-y[0])],
                  (0, width_full), [1.0, slope(1.0)], method="DOP853",
                  rtol=1e-10, atol=1e-12)
assert close(check.y[0, -1], chi_wall, 1e-6)
width_ratio = width_full * debye / s
electron_change = width_ratio**2 - 1

# ---------------- secondary electrons from the target ----------------------


def secondary_factor(b):
    """J over its value without secondaries; b = gamma sqrt(m_e / M)."""
    def integrand(z):     # drop / V = z**4
        root = z * z
        back = 1 - math.sqrt(max(1 - z**4, 0.0))
        return 4 * z**3 / math.sqrt(root - b * back)
    return (0.75 * quad(integrand, 0, 1, limit=200)[0])**2


b_test, tiny = 0.5, 1e-8
K_test = 4 / 9 * secondary_factor(b_test)
check = solve_ivp(lambda x, y: [y[1], K_test * (
    1 / math.sqrt(max(y[0], 0) + tiny)
    - b_test / math.sqrt(max(1 - y[0], 0) + tiny))],
    (0, 1), [0.0, 0.0], rtol=1e-8, atol=1e-11, first_step=1e-8)
assert close(check.y[0, -1], 1.0, 2e-3)   # 'tiny' keeps both terms finite at the ends
beta_se = gamma_se * math.sqrt(m_e / M)
secondary_change = secondary_factor(beta_se) - 1

# ---------------- resonant charge exchange ---------------------------------


def exchange_factor(ratio):
    """J over its collisionless value; ratio = s / mean free path.
    New ions start at rest where they are made. The scaled drop is
    x**(4/3) times a polynomial, found by iteration."""
    x = 0.5 * (1 - np.cos(np.pi * (np.arange(8) + 0.5) / 8))
    t, w = np.polynomial.legendre.leggauss(80)
    t, w = 0.5 * (t + 1), 0.5 * w
    order = np.arange(8)
    q = np.zeros(8)
    q[0] = 1.0
    for _ in range(60):
        c = q / ((order + 1 / 3) * (order + 4 / 3))
        p = c / c.sum()
        drop = x**(4 / 3) * poly.polyval(x, p)
        birth = x[:, None] * (1 - t**2)
        fall = drop[:, None] - birth**(4 / 3) * poly.polyval(birth, p)
        born = (w * 2 * x[:, None] * t
                * np.exp(-ratio * x[:, None] * t**2) / np.sqrt(fall)).sum(1)
        density = np.exp(-ratio * x) / np.sqrt(drop) + ratio * born
        q = poly.polyfit(x, x**(2 / 3) * density, 7)
    c = q / ((order + 1 / 3) * (order + 4 / 3))
    return (1 / c.sum()) / (4 / 9)


c_exchange = 0.75 * beta_function(0.75, 0.5)
first_order = -(c_exchange - 1) / 5
assert close((exchange_factor(0.01) - 1) / 0.01, first_order, 0.02)
pressure = pressure_mTorr * 1e-3 * const.torr
free_path = k_B * gas_T / (pressure * sigma_cx)
exchange_change = exchange_factor(s / free_path) - 1

# ---------------- growth of the sheath after switch-on ---------------------
s_start = math.sqrt(2 * eps0 * V / (e * n_edge))
y0, y1 = s_start / s, 0.95
grow = s / u_bohm * ((math.atanh(y1) - y1) - (math.atanh(y0) - y0))
grow_check = quad(lambda z: 1 / (child_current(V, z, M) / (e * n_edge)
                                 - u_bohm), s_start, y1 * s)[0]
assert close(grow, grow_check, 1e-6)
assert transit < 0.1 * grow < 0.1 * pulse

# ---------------- output ---------------------------------------------------
print(f"Target voltage V = {V/1e3:.0f} kV")
print(f"Electron temperature Te = {Te:.1f} eV")
print(f"Bulk plasma density n0 = {n0*1e-6:.1e} cm^-3")
print(f"Pulse length = {pulse*1e6:.0f} us")
print(f"Gas pressure = {pressure_mTorr:.1f} mTorr at {gas_T:.0f} K")
print(f"Plate radius = {plate_radius*100:.0f} cm")
print(f"N2+ ion mass = {M/amu:.3f} u")
print(f"Edge density ns = {n_edge*1e-6:.3e} cm^-3")
print(f"Bohm speed uB = {u_bohm*1e-3:.3f} km/s")
print(f"Debye length at edge = {debye*100:.5f} cm")
print(f"Current density J = {J*0.1:.3f} mA/cm^2 = {J:.2f} A/m^2")
print(f"Sheath width s = {s*100:.3f} cm = {s*1e3:.2f} mm")
perveance = child_current(1.0, 1.0, M)
print(f"J s^2 / V^1.5 for N2+ = {perveance:.4e} A/V^1.5")
print(f"Marched coefficient = {coefficient:.5f} (4/9 = {4/9:.5f})")
print(f"Marched power of V = {power_V:.4f}")
print(f"Marched power of s = {power_s:.4f}")
print(f"Marched power of M = {power_M:.4f}")
print(f"Marched drop at s/2 = {half_drop/1e3:.3f} kV")
print(f"Wall field 4V/(3s) = {wall_field*1e-5:.3f} kV/cm")
print(f"Full-energy speed v0 = {v0*1e-3:.1f} km/s")
print(f"Transit time 3s/v0 = {transit*1e6:.3f} us")
print(f"J ratio with edge field 0.2 V/s = {field_ratio:.4f}")
print("Changes of J at fixed V and s:")
print(f"  Bohm entry speed alone = {100*entry_change:+.2f} %")
print(f"  its estimate 3 uB/v0 = {300*u0/v0:+.2f} %")
print(f"  Bohm entry and electrons = {100*electron_change:+.2f} %")
print(f"  secondary electrons = {100*secondary_change:+.2f} %")
print(f"  charge exchange = {100*exchange_change:+.2f} %")
print(f"  N+ share of current = {100*(mix_factor-1):+.2f} %")
print(f"Width ratio with electrons, from U = Te: {width_ratio:.4f}")
print(f"Secondary yield (rough) = {gamma_se:.1f}, beta = {beta_se:.5f}")
print(f"Supply current / ion current = {1+gamma_se:.1f}")
print(f"N+ share of current (rough) = {share_atomic:.1f}")
print(f"Exchange cross section (rough) = {sigma_cx*1e4:.1e} cm^2")
print(f"Exchange mean free path = {free_path*100:.1f} cm")
print(f"s / mean free path = {s/free_path:.4f}")
print(f"Exchange constant c = {c_exchange:.4f}")
print(f"First-order slope -(c-1)/5 = {first_order:.4f}")
print(f"Ions arriving uncollided = {100*math.exp(-s/free_path):.1f} %")
print(f"Initial uniform-ion sheath s0 = {s_start*100:.3f} cm")
print(f"Time scale s/uB = {s/u_bohm*1e6:.2f} us")
print(f"Time to reach 0.95 s = {grow*1e6:.2f} us")
print(f"Ions initially within s / steady ion dose = {100*s/(u_bohm*pulse):.1f} %")
rim = 1 - (1 - s / plate_radius)**2
print(f"Plate area within s of the rim = {100*rim:.1f} %")
print(f"Pressure x width = {pressure_mTorr*1e-3*s*100:.2e} Torr cm")
dose = 2 * J * pulse / e * 1e-4
print(f"Steady N dose per pulse (molecular ions only) = {dose:.3e} atoms/cm^2")
print(f"Energy per N atom = {V/2e3:.1f} keV")
print(f"Ion power density in pulse = {J*V*1e-4:.2f} W/cm^2")
print("all assertions hold")
```

Output:

```
Target voltage V = 10 kV
Electron temperature Te = 3.0 eV
Bulk plasma density n0 = 5.0e+10 cm^-3
Pulse length = 50 us
Gas pressure = 0.5 mTorr at 300 K
Plate radius = 15 cm
N2+ ion mass = 28.013 u
Edge density ns = 3.033e+10 cm^-3
Bohm speed uB = 3.214 km/s
Debye length at edge = 0.00739 cm
Current density J = 1.562 mA/cm^2 = 15.62 A/m^2
Sheath width s = 2.572 cm = 25.72 mm
J s^2 / V^1.5 for N2+ = 1.0328e-08 A/V^1.5
Marched coefficient = 0.44458 (4/9 = 0.44444)
Marched power of V = 1.4999
Marched power of s = -2.0000
Marched power of M = -0.5000
Marched drop at s/2 = 3.968 kV
Wall field 4V/(3s) = 5.185 kV/cm
Full-energy speed v0 = 262.5 km/s
Transit time 3s/v0 = 0.294 us
J ratio with edge field 0.2 V/s = 0.9427
Changes of J at fixed V and s:
  Bohm entry speed alone = +3.70 %
  its estimate 3 uB/v0 = +3.67 %
  Bohm entry and electrons = +7.37 %
  secondary electrons = +0.34 %
  charge exchange = -1.92 %
  N+ share of current = +6.22 %
Width ratio with electrons, from U = Te: 1.0362
Secondary yield (rough) = 2.0, beta = 0.00885
Supply current / ion current = 3.0
N+ share of current (rough) = 0.2
Exchange cross section (rough) = 3.0e-15 cm^2
Exchange mean free path = 20.7 cm
s / mean free path = 0.1242
Exchange constant c = 1.7972
First-order slope -(c-1)/5 = -0.1594
Ions arriving uncollided = 88.3 %
Initial uniform-ion sheath s0 = 0.604 cm
Time scale s/uB = 8.00 us
Time to reach 0.95 s = 7.02 us
Ions initially within s / steady ion dose = 16.0 %
Plate area within s of the rim = 31.3 %
Pressure x width = 1.29e-03 Torr cm
Steady N dose per pulse (molecular ions only) = 9.748e+11 atoms/cm^2
Energy per N atom = 5.0 keV
Ion power density in pulse = 15.62 W/cm^2
all assertions hold
```
